# Thin planar faults and the quadratic phonon relaxation rate: test program

```python
"""Reflection of long elastic waves by thin planar faults, and the resulting rate.

Result under test: R = (k0*a)^2/4, a = (m - g*(1-c^2))/c - s*c, and for n
uncorrelated faults per length the reflection rate n*v*c*R, quadratic in frequency.
k0 = omega/v; c = kz/k0 (direction variable); m, g, s = integrated relative excess
of density, in-plane stiffness and normal shear compliance (lengths).
Layers are tuples (thickness in nm, density, normal stiffness, in-plane stiffness),
the last three relative to the host. Wave numbers are in 1/nm.
"""
import numpy as np
from scipy import constants as const


def scatter(layers, k0, c):
    """Exact reflection and transmission amplitudes of a stack of uniform layers."""
    c = np.asarray(c, dtype=float)
    k = k0 * c
    q2 = k0**2 * (1 - c**2)
    m11, m12 = np.ones_like(k, complex), np.zeros_like(k, complex)
    m21, m22 = np.zeros_like(k, complex), np.ones_like(k, complex)
    for d, rho, mu, nu in layers:
        p = np.sqrt((rho * k0**2 - nu * q2) / mu + 0j)
        co, si = np.cos(p * d), np.sin(p * d)
        a12, a21 = si / (mu * p), -mu * p * si
        m11, m12, m21, m22 = (co * m11 + a12 * m21, co * m12 + a12 * m22,
                              a21 * m11 + co * m21, a21 * m12 + co * m22)
    left = 1j * k * m11 - m21
    right = -k**2 * m12 - 1j * k * m22
    r = -(left + right) / (left - right)
    t = m11 * (1 + r) + m12 * 1j * k * (1 - r)
    return r, t


def reflectance(layers, k0, c=1.0):
    return np.abs(scatter(layers, k0, c)[0])**2


def fault_lengths(layers):
    m = sum(d * (rho - 1) for d, rho, mu, nu in layers)
    g = sum(d * (nu - 1) for d, rho, mu, nu in layers)
    s = sum(d * (1 / mu - 1) for d, rho, mu, nu in layers)
    return m, g, s


def thin_law(layers, k0, c=1.0):
    m, g, s = fault_lengths(layers)
    return (k0 * ((m - g * (1 - c**2)) / c - s * c))**2 / 4


def integrate(y, x):
    return float(np.sum((y[1:] + y[:-1]) * np.diff(x)) / 2)


# --- Thin-fault law, weak and strong contrast, normal and oblique incidence
weak = [(0.5, 1.06, 0.90, 1.03)]
strong = [(0.3, 3.0, 0.2, 1.5), (0.2, 1.4, 0.5, 0.7)]
worst = 0.0
for fault in (weak, strong):
    for c in (1.0, 0.8, 0.3):
        ratio = reflectance(fault, 1e-3, c) / thin_law(fault, 1e-3, c)
        worst = max(worst, abs(float(ratio) - 1))
assert worst < 0.01
r_check, t_check = scatter(strong, 0.3, 0.7)
assert abs(abs(r_check)**2 + abs(t_check)**2 - 1) < 1e-10


# --- Frequency exponent, including faults whose leading reflection cancels
def exponent(layers, k0):
    return float(np.log2(reflectance(layers, 2 * k0) / reflectance(layers, k0)))


asymmetric = [(0.5, 1.1, 1.0, 1.0), (0.5, 1.0, 1 / 1.1, 1.0)]
symmetric = [(0.25, 1.0, 1 / 1.1, 1.0), (0.5, 1.1, 1.0, 1.0),
             (0.25, 1.0, 1 / 1.1, 1.0)]
exp_normal = exponent(weak, 0.02)
exp_asym = exponent(asymmetric, 0.05)
exp_sym = exponent(symmetric, 0.05)
assert abs(exp_normal - 2) < 0.02
assert abs(exp_asym - 4) < 0.05
assert abs(exp_sym - 6) < 0.05

# --- Direction averages with the exact reflectance (rates in units of n*v)
log_c = np.linspace(np.log(1e-9), 0, 12001)
c_grid = np.exp(log_c)
m_w, g_w, s_w = fault_lengths(weak)
A, B = m_w - g_w, g_w - s_w
k_test = 0.01
tr_exact = integrate(6 * c_grid**4 * reflectance(weak, k_test, c_grid), log_c)
tr_law = 1.5 * k_test**2 * (A**2 / 2 + A * B / 2 + B**2 / 6)
assert abs(tr_exact / tr_law - 1) < 0.02

heavy = [(0.5, 1.2, 1.0, 1.0)]
plain = [integrate(c_grid**2 * reflectance(heavy, k, c_grid), log_c) / k**2
         for k in (1e-2, 1e-3)]
log_growth = plain[1] - plain[0]
log_law = fault_lengths(heavy)[0]**2 / 4 * np.log(10)
assert abs(log_growth / log_law - 1) < 0.02

soft = [(0.5, 1.0, 0.9, 1.0)]
for c in (1e-2, 1e-3):
    limit = (0.02 * fault_lengths(soft)[2] * c)**2 / 4
    assert abs(float(reflectance(soft, 0.02, c)) / limit - 1) < 0.01

# --- GaN inputs (rough typical values)
a_lat, c_lat = 0.319, 0.5185            # nm
c44 = 105.0                             # GPa, wurtzite
c11_cub, c12_cub, c44_cub = 290.0, 160.0, 155.0   # GPa, cubic form
fault_per_cm = 1e5
freq = 0.5e12                           # Hz
temperature, debye, grueneisen = 300.0, 600.0, 0.7
film_um = 10.0
mass_ga, mass_n = 69.72, 14.007         # atomic mass units
cell_volume = np.sqrt(3) / 2 * a_lat**2 * c_lat * 1e-27
density = 2 * (mass_ga + mass_n) * const.atomic_mass / cell_volume
v = np.sqrt(c44 * 1e9 / density)
omega = 2 * np.pi * freq
k0 = omega / v * 1e-9                   # 1/nm
n_fault = fault_per_cm * 100            # 1/m
spacing = 1e9 / n_fault                 # nm

# --- Cubic stiffness tensor in axes with z along [111]
delta = np.eye(3)
cubic = (c12_cub * np.einsum('ij,kl->ijkl', delta, delta)
         + c44_cub * (np.einsum('ik,jl->ijkl', delta, delta)
                      + np.einsum('il,jk->ijkl', delta, delta)))
for i in range(3):
    cubic[i, i, i, i] += c11_cub - c12_cub - 2 * c44_cub
axes = np.array([[1, -1, 0], [1, 1, -2], [1, 1, 1]], float)
axes /= np.linalg.norm(axes, axis=1)[:, None]
rot = np.einsum('ai,bj,ck,dl,ijkl->abcd', axes, axes, axes, axes, cubic)
normal_block = rot[:, 2, :, 2]
assert np.max(np.abs(normal_block - np.diag(np.diag(normal_block)))) < 1e-9
mu_fault = float(rot[0, 2, 0, 2])
trigonal = float(np.hypot(rot[0, 0, 1, 2], rot[0, 0, 0, 2]))
conversion_scale = (trigonal / (c44 - mu_fault))**2

gan = [(c_lat, 1.0, mu_fault / c44, 1.0)]
s_gan = fault_lengths(gan)[2]
R_law = float(thin_law(gan, k0))
R_slab = float(reflectance(gan, k0))
rate = n_fault * v * R_law
reflection_length = 1e6 / (n_fault * R_law)     # micrometres
film_faults = n_fault * film_um * 1e-6
film_transmission = np.exp(-film_faults * R_law)
table = []
for f_thz in (0.125, 0.25, 0.5, 1.0):
    kf = k0 * f_thz * 1e12 / freq
    table.append((f_thz, float(thin_law(gan, kf)), float(reflectance(gan, kf))))
assert abs(table[0][2] / table[0][1] - 1) < 0.01


# --- Discrete chain of bilayers with two weakened bonds
def chain_reflectance(frequency):
    step = c_lat / 2
    w = 2 * np.pi * frequency / v * 1e-9 * step     # omega / sqrt(K/M)
    phase = 2 * np.arcsin(w / 2)
    size = 12
    bond = np.ones(size + 1)                        # bond[j] joins j-1 and j
    bond[5:7] = mu_fault / c44
    u = np.zeros(size + 1, complex)
    u[size], u[size - 1] = np.exp(1j * phase * size), np.exp(1j * phase * (size - 1))
    for j in range(size - 1, 0, -1):
        force = w**2 * u[j] - bond[j + 1] * (u[j] - u[j + 1])
        u[j - 1] = u[j] - force / bond[j]
    waves = np.array([[1, 1], [np.exp(1j * phase), np.exp(-1j * phase)]])
    incoming, reflected = np.linalg.solve(waves, u[:2])
    return abs(reflected / incoming)**2


R_chain = chain_reflectance(freq)
assert abs(chain_reflectance(freq / 10) / float(thin_law(gan, k0 / 10)) - 1) < 0.01


# --- Coherent transmission through many faults
rng = np.random.default_rng(7)


def log_transmission(k, count, gaps):
    """gaps() returns the free distances (nm) before the next fault."""
    r, t = scatter(gan, k, 1.0)
    back = np.full(len(gaps()), r, complex)
    log_t = np.full(len(back), np.log(abs(t)**2))
    for _ in range(count - 1):
        turned = back * np.exp(2j * k * gaps())
        denominator = 1 - turned * r
        log_t += np.log(abs(t)**2) - 2 * np.log(np.abs(denominator))
        back = r + t**2 * turned / denominator
    return log_t


count, samples = 2500, 4000
random_loss, random_error, independent_loss = [], [], []
for k in (k0 / 2, k0):
    logs = log_transmission(k, count, lambda: rng.exponential(spacing, samples))
    random_loss.append(-logs.mean())
    random_error.append(logs.std() / np.sqrt(samples))
    independent_loss.append(-count * np.log(1 - float(reflectance(gan, k))))
    assert abs(random_loss[-1] - independent_loss[-1]) < 5 * random_error[-1]
loss_ratio = random_loss[1] / random_loss[0]
assert abs(loss_ratio - 4) < 0.6
equal_gaps = spacing + np.linspace(0, np.pi / k0, 400, endpoint=False)
periodic_loss = -log_transmission(k0, count, lambda: equal_gaps)
assert np.median(periodic_loss) < 0.1 * random_loss[1]
assert periodic_loss.max() > 10 * random_loss[1]

# --- Diffusion through planes: forward and backward populations in each gap
planes = 200
size = planes + 1
matrix, source = np.zeros((2 * size, 2 * size)), np.zeros(2 * size)
matrix[0, 0], source[0] = 1, 1                      # unit supply from the left
matrix[1, 2 * size - 1] = 1                         # no supply from the right
for j in range(planes):
    row = 2 + 2 * j
    matrix[row, j + 1] = 1
    matrix[row, j] = -(1 - R_law)
    matrix[row, size + j + 1] = -R_law
    matrix[row + 1, size + j] = 1
    matrix[row + 1, size + j + 1] = -(1 - R_law)
    matrix[row + 1, j] = -R_law
population = np.linalg.solve(matrix, source)
forward, backward = population[:size], population[size:]
slope = np.polyfit(np.arange(size), forward + backward, 1)[0]
diffusion = v / n_fault * np.mean(forward - backward) / (-slope)
diffusion_law = v**2 / (2 * rate)
assert abs(diffusion / diffusion_law - 1) < 3 * R_law

# --- Competing scattering, rough estimates
mean_mass = (mass_ga + mass_n) / 2
umklapp = (const.hbar * grueneisen**2 * omega**2 * temperature
           * np.exp(-debye / (3 * temperature))
           / (mean_mass * const.atomic_mass * v**2 * debye))
light_share, light, heavy_mass = 0.601, 68.926, 70.925
variance = light_share * (1 - light_share) * (heavy_mass - light)**2
disorder = variance / (2 * mean_mass**2)
mass_rate = cell_volume / 4 * disorder * omega**4 / (4 * np.pi * v**3)
umklapp_length = v / umklapp * 1e6
assert spacing * 1e-3 < umklapp_length < reflection_length

print(f"Thin law, worst relative error at k0=0.001/nm: {worst:.1e}")
print(f"Exponent of R, ordinary fault: {exp_normal:.3f}")
print(f"Exponent of R, cancelled, asymmetric: {exp_asym:.3f}")
print(f"Exponent of R, cancelled, symmetric: {exp_sym:.3f}")
print(f"Transport average, exact/law: {tr_exact / tr_law:.4f}")
print(f"Log growth of plain average, exact/law: {log_growth / log_law:.4f}")
print("GaN inputs (rough):")
print(f"Lattice constants a, c: {a_lat:.3f}, {c_lat:.4f} nm")
print(f"Wurtzite C44: {c44:.0f} GPa")
print(f"Cubic C11, C12, C44: {c11_cub:.0f}, {c12_cub:.0f}, {c44_cub:.0f} GPa")
print(f"Fault density: {fault_per_cm:.0e} per cm")
print(f"Mean fault spacing: {spacing:.0f} nm")
print(f"Frequency: {freq / 1e12:.2f} THz")
print(f"Temperature: {temperature:.0f} K")
print(f"Debye temperature: {debye:.0f} K")
print(f"Grueneisen parameter: {grueneisen:.1f}")
print("GaN results:")
print(f"Mass density: {density:.0f} kg/m3")
print(f"Shear wave speed along c: {v:.0f} m/s")
print(f"Wave number k0: {k0:.4f} 1/nm")
print(f"Wavelength: {2 * np.pi / k0:.2f} nm")
print(f"Fault shear stiffness: {mu_fault:.1f} GPa")
print(f"Excess compliance length s: {s_gan:.4f} nm")
print(f"k0 times slab thickness: {k0 * c_lat:.3f}")
print(f"R from thin law: {R_law:.3e}")
print(f"R from exact slab: {R_slab:.3e}")
print(f"R from discrete chain: {R_chain:.3e}")
for f_thz, law, slab in table:
    print(f"{f_thz:.3f} THz: R law {law:.3e}, slab {slab:.3e}")
print(f"Reflection rate: {rate:.3e} 1/s")
print(f"Current relaxation rate: {2 * rate:.3e} 1/s")
print(f"Reflection length 1/(nR): {reflection_length:.0f} um")
print(f"Film thickness: {film_um:.0f} um, faults: {film_faults:.0f}")
print(f"Film transmission exp(-nRL): {film_transmission:.4f}")
print(f"Diffusion from planes: {diffusion * 1e4:.4e} cm2/s")
print(f"Diffusion v^2/(2 rate): {diffusion_law * 1e4:.4e} cm2/s")
print(f"Random array: {count} faults, {samples} samples")
for label, x, e, y in zip(("0.25", "0.50"), random_loss, random_error,
                          independent_loss):
    print(f"{label} THz: -<ln T> {x:.4f} +- {e:.4f}, -N ln(1-R) {y:.4f}")
print(f"Ratio of the two random losses: {loss_ratio:.2f}")
print(f"Periodic array, median -ln T: {np.median(periodic_loss):.2e}")
print(f"Periodic array, largest -ln T: {periodic_loss.max():.1f}")
print("Neglected effects:")
print(f"Umklapp rate (rough): {umklapp:.2e} 1/s")
print(f"Umklapp mean free path: {umklapp_length:.0f} um")
print(f"Fault current rate / umklapp rate: {2 * rate / umklapp:.2f}")
print(f"Natural mass-disorder rate: {mass_rate:.2e} 1/s")
print(f"Trigonal stiffness of cubic slab: {trigonal:.1f} GPa")
print(f"Oblique conversion/reflection scale: {conversion_scale:.0f}")
print("verified")
```

Output:

```
Thin law, worst relative error at k0=0.001/nm: 1.0e-06
Exponent of R, ordinary fault: 2.000
Exponent of R, cancelled, asymmetric: 3.998
Exponent of R, cancelled, symmetric: 5.999
Transport average, exact/law: 1.0000
Log growth of plain average, exact/law: 1.0000
GaN inputs (rough):
Lattice constants a, c: 0.319, 0.5185 nm
Wurtzite C44: 105 GPa
Cubic C11, C12, C44: 290, 160, 155 GPa
Fault density: 1e+05 per cm
Mean fault spacing: 100 nm
Frequency: 0.50 THz
Temperature: 300 K
Debye temperature: 600 K
Grueneisen parameter: 0.7
GaN results:
Mass density: 6085 kg/m3
Shear wave speed along c: 4154 m/s
Wave number k0: 0.7563 1/nm
Wavelength: 8.31 nm
Fault shear stiffness: 95.0 GPa
Excess compliance length s: 0.0546 nm
k0 times slab thickness: 0.392
R from thin law: 4.260e-04
R from exact slab: 4.022e-04
R from discrete chain: 4.119e-04
0.125 THz: R law 2.662e-05, slab 2.653e-05
0.250 THz: R law 1.065e-04, slab 1.050e-04
0.500 THz: R law 4.260e-04, slab 4.022e-04
1.000 THz: R law 1.704e-03, slab 1.349e-03
Reflection rate: 1.769e+07 1/s
Current relaxation rate: 3.539e+07 1/s
Reflection length 1/(nR): 235 um
Film thickness: 10 um, faults: 100
Film transmission exp(-nRL): 0.9583
Diffusion from planes: 4.8736e+03 cm2/s
Diffusion v^2/(2 rate): 4.8757e+03 cm2/s
Random array: 2500 faults, 4000 samples
0.25 THz: -<ln T> 0.2606 +- 0.0038, -N ln(1-R) 0.2625
0.50 THz: -<ln T> 1.0181 +- 0.0128, -N ln(1-R) 1.0058
Ratio of the two random losses: 3.91
Periodic array, median -ln T: 4.22e-04
Periodic array, largest -ln T: 98.8
Neglected effects:
Umklapp rate (rough): 1.09e+08 1/s
Umklapp mean free path: 38 um
Fault current rate / umklapp rate: 0.32
Natural mass-disorder rate: 3.38e+05 1/s
Trigonal stiffness of cubic slab: 42.4 GPa
Oblique conversion/reflection scale: 18
verified
```
